# Cubic capillary smoothing of a surface ripple by bulk diffusion: verification in Python

```python
"""Capillary smoothing of a corrugated crystal surface by bulk diffusion.

Result under test: a ripple h = a cos(q x) on a crystal below a deep phase
decays at the rate D L q^3, whereas surface diffusion gives a q^4 law.
  D      diffusivity in the adjoining phase
  c0     saturation concentration of growth units in that phase
  Omega  crystal volume per growth unit
  Gamma  capillary length = stiffness * Omega / (k_B T)
  L      transport length = Omega * c0 * Gamma
  r      attachment length = D / k, with k the attachment coefficient
  H      depth of the adjoining phase (closed wall or reservoir at the top)
Also tested: finite depth, slow attachment, solute storage, steady growth,
and a thin fast layer acting in parallel with the bulk.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.sparse import diags
from scipy.sparse.linalg import eigs


def close(value, target, tolerance):
    return abs(value / target - 1.0) < tolerance


# ---------- surface free energy and its numerical derivative ----------
ANISOTROPY = 0.02


def surface_energy(height, dx):
    slope = (np.roll(height, -1) - height) / dx
    tension = 1.0 + ANISOTROPY * np.cos(4.0 * np.arctan(slope))
    return np.sum(tension * np.sqrt(1.0 + slope**2)) * dx


def energy_gradient_response(q, points=128, amplitude=1e-3, step=1e-4):
    """First harmonic of dF/dh and of minus its second derivative, per a."""
    dx = 2.0 * np.pi / points
    x = dx * np.arange(points)
    height = amplitude * np.cos(q * x)
    potential = np.empty(points)
    for i in range(points):
        up, down = height.copy(), height.copy()
        up[i] += step
        down[i] -= step
        potential[i] = (surface_energy(up, dx)
                        - surface_energy(down, dx)) / (2.0 * step * dx)
    second = (np.roll(potential, 1) - 2.0 * potential
              + np.roll(potential, -1)) / dx**2
    wave = np.cos(q * x)
    return (2.0 * np.mean(potential * wave) / amplitude,
            -2.0 * np.mean(second * wave) / amplitude)


stiffness_formula = 1.0 + ANISOTROPY - 16.0 * ANISOTROPY
mu_1, surf_1 = energy_gradient_response(1)
mu_2, surf_2 = energy_gradient_response(2)
# finite differences on 128 points cost up to (q dx)^2/6 = 0.0016
assert close(mu_1, stiffness_formula, 2e-3)
assert close(mu_2, 4.0 * stiffness_formula, 2e-3)
assert close(surf_1, stiffness_formula, 3e-3)
assert close(surf_2, 16.0 * stiffness_formula, 3e-3)
exponent_surface = np.log2(surf_2 / surf_1)


# ---------- time-dependent diffusion coupled to the surface ----------
def slowest_decay(q, L, H, N, r=0.0, reservoir=False):
    """Slowest decay rate for D = 1; no quasistatic field is assumed.

    Unknowns: u = equilibrium excess concentration at the surface
    (proportional to the ripple height), then the excess c at the nodes.
    """
    d = H / N
    nodes = N - 1 if reservoir else N
    size = nodes + 1
    main = np.full(size, -2.0 / d**2 - q**2)
    off = np.full(size - 1, 1.0 / d**2)
    matrix = diags([off, main, off], [-1, 0, 1]).tolil()
    # surface value c_s = w_u u + w_1 c_1 + w_2 c_2 from the attachment law
    den = 1.0 + 1.5 * r / d
    weights = np.array([1.0, 2.0 * r / d, -0.5 * r / d]) / den
    gradient = (-1.5 * weights + np.array([0.0, 2.0, -0.5])) / d
    for j in range(3):
        matrix[0, j] = L * q**2 * gradient[j]
    matrix[1, 0] = weights[0] / d**2
    matrix[1, 1] = (weights[1] - 2.0) / d**2 - q**2
    matrix[1, 2] = (weights[2] + 1.0) / d**2
    if not reservoir:
        matrix[size - 1, size - 2] = 2.0 / d**2
    value = eigs(matrix.tocsc(), k=1, sigma=0.0, v0=np.ones(size),
                 return_eigenvectors=False)[0]
    return -value.real


def rate_formula(q, L, H, r=0.0, reservoir=False):
    depth_factor = np.tanh(q * H)
    if reservoir:
        depth_factor = 1.0 / depth_factor
    return L * q**3 * depth_factor / (1.0 + r * q * depth_factor)


cases = {
    "deep phase": dict(L=1e-4, H=12.0, N=3000),
    "shallow, closed": dict(L=1e-4, H=0.05, N=100),
    "shallow, reservoir": dict(L=1e-4, H=0.05, N=100, reservoir=True),
    "slow attachment": dict(L=1e-3, H=12.0, N=3000, r=100.0),
    "intermediate": dict(L=1e-4, H=0.7, N=700, r=0.5),
}
exponents = {}
for name, setting in cases.items():
    physical = {key: v for key, v in setting.items() if key != "N"}
    rates = []
    for q in (1.0, 2.0):
        rate = slowest_decay(q, **setting)
        # solute storage and the mesh shift the rate by a few 1e-4 at most
        assert close(rate, rate_formula(q, **physical), 1e-3), name
        rates.append(rate)
    exponents[name] = np.log2(rates[1] / rates[0])
assert abs(exponents["deep phase"] - 3.0) < 2e-3
assert abs(exponents["shallow, closed"] - 4.0) < 1e-2
assert abs(exponents["shallow, reservoir"] - 2.0) < 1e-2
assert abs(exponents["slow attachment"] - 2.0) < 1e-2


def storage_factor(eps):
    return np.sqrt(1.0 + eps**2 / 4.0) - eps / 2.0


eps_test = 0.2
storage_numeric = slowest_decay(1.0, eps_test, 12.0, 3000) / eps_test
assert close(storage_numeric, storage_factor(eps_test), 1e-4)


# ---------- Laplace field above the actual curved surface ----------
def curved_surface_growth(q, amplitude, L, V, terms=12, points=96):
    """Growth rate of the ripple amplitude for D = 1 and front speed V."""
    x = 2.0 * np.pi / q * np.arange(points) / points
    h = amplitude * np.cos(q * x)
    h_x = -amplitude * q * np.sin(q * x)
    h_xx = -amplitude * q**2 * np.cos(q * x)
    curvature = -h_xx / (1.0 + h_x**2)**1.5
    n = np.arange(terms)
    fall = np.exp(-q * np.outer(h, n))
    cosine, sine = np.cos(q * np.outer(x, n)), np.sin(q * np.outer(x, n))
    target = L * curvature - V * h
    coeff = np.linalg.lstsq(fall * cosine, target, rcond=None)[0]
    residual = np.max(np.abs(fall * cosine @ coeff - target))
    assert residual < 1e-8 * np.max(np.abs(target))
    c_z = V - (fall * cosine * n * q) @ coeff
    c_x = -(fall * sine * n * q) @ coeff
    velocity = c_z - h_x * c_x
    return 2.0 * np.mean(velocity * np.cos(q * x)) / amplitude


for q in (1.0, 2.0):
    for V in (0.0, 0.3, 2.5):
        found = curved_surface_growth(q, 0.002, 0.5, V)
        expected = V * q - 0.5 * q**3
        assert abs(found - expected) < 1e-4 * (V * q + 0.5 * q**3)
loss_small = 1.0 + curved_surface_growth(1.0, 0.05, 1.0, 0.0)
loss_large = 1.0 + curved_surface_growth(1.0, 0.10, 1.0, 0.0)
assert close(loss_large / loss_small, 4.0, 0.05)
slope_coefficient = loss_small / 0.05**2


# ---------- thin fast layer next to the surface ----------
layer, fast = 1e-3, 50.0
admittance = solve_ivp(lambda z, y: -fast + y**2 / fast, (layer, 0.0),
                       [1.0], rtol=1e-10, atol=1e-12).y[0, -1]
parallel_formula = 1.0 + fast * layer
assert close(admittance, parallel_formula, 1e-4)

# ---------- example: PbTe under a Te-saturated lead melt ----------
# rough typical or trial inputs; lengths in nm, times in s
T = 800.0
stiffness = 0.2              # J/m^2
D_cm = 3e-5                  # cm^2/s
x_Te = 0.01                  # atomic fraction of Te in the melt
melt_density = 10.4          # g/cm^3
lattice = 0.65               # nm, four formula units per cube
wavelength, amplitude = 1.0e4, 5.0
depth = 2.0e6
Ds_cm, nu_s = 1e-5, 1.0      # interface diffusion: cm^2/s, nm^-2
shear = 10.0                 # 1/s, melt stirring
growth_speed = 10.0          # nm/s
trial_r = 100.0              # nm, attachment length
miscut = 3.0                 # degrees
lead_mass = 207.2            # g/mol

D, Ds = D_cm * 1e14, Ds_cm * 1e14
Omega = lattice**3 / 4.0
melt_number = melt_density / lead_mass * const.N_A * 1e-21
c0 = x_Te * melt_number
Gamma = stiffness * Omega * 1e-27 / (const.k * T) * 1e9
L = Omega * c0 * Gamma
A = D * L
q = 2.0 * np.pi / wavelength
sigma = A * q**3
ell = Ds * nu_s / (D * c0)

mesh_rates = [D * q**2 * slowest_decay(1.0, L * q, 12.0, N)
              for N in (1500, 3000)]
assert close(mesh_rates[1], sigma, 1e-4)
mesh_shift = abs(mesh_rates[1] / mesh_rates[0] - 1.0)
assert mesh_shift < 1e-4


def te_fraction(drive):
    """Ideal melt: x(1-x) = constant * exp(drive)."""
    product = x_Te * (1.0 - x_Te) * np.exp(drive)
    return (1.0 - np.sqrt(1.0 - 4.0 * product)) / 2.0


activity = (te_fraction(1e-4) - te_fraction(-1e-4)) / (2e-4 * x_Te)
slope = amplitude * q
miscut_slope = np.tan(np.radians(miscut))

print("TESTS (dimensionless)")
print(f"stiffness, energy derivative: {mu_1:.4f}")
print(f"stiffness, gamma + gamma'': {stiffness_formula:.4f}")
print(f"exponent, surface diffusion: {exponent_surface:.3f}")
for name in ("deep phase", "shallow, closed", "shallow, reservoir",
             "slow attachment"):
    print(f"exponent, {name}: {exponents[name]:.3f}")
print(f"storage factor at Lq = {eps_test}: {storage_numeric:.4f}")
print(f"storage factor, formula: {storage_factor(eps_test):.4f}")
print(f"slope loss / (aq)^2: {slope_coefficient:.3f}")
print(f"fast layer, rate ratio: {admittance:.5f}")
print(f"fast layer, parallel law: {parallel_formula:.5f}")
print("EXAMPLE INPUTS (rough or trial values)")
print(f"temperature: {T:.0f} K")
print(f"stiffness: {stiffness:.2f} J/m^2")
print(f"melt diffusivity D: {D_cm:.1e} cm^2/s")
print(f"Te atomic fraction: {x_Te:.3f}")
print(f"melt density: {melt_density:.1f} g/cm^3")
print(f"PbTe lattice constant: {lattice:.2f} nm")
print(f"wavelength: {wavelength:.0f} nm")
print(f"amplitude: {amplitude:.1f} nm")
print(f"melt depth: {depth:.1e} nm")
print("EXAMPLE RESULTS")
print(f"volume per PbTe unit: {Omega:.4f} nm^3")
print(f"Te concentration c0: {c0:.4f} nm^-3")
print(f"capillary length Gamma: {Gamma:.3f} nm")
print(f"transport length L: {L:.5f} nm")
print(f"coefficient D L: {A:.3e} nm^3/s")
print(f"wavenumber q: {q:.4e} nm^-1")
print(f"decay rate: {sigma:.5f} 1/s")
print(f"decay rate, eigenvalue: {mesh_rates[1]:.5f} 1/s")
print(f"relative shift on halving mesh: {mesh_shift:.1e}")
for length in (5.0e3, 1.0e4, 2.0e4):
    tau = 1.0 / (A * (2.0 * np.pi / length)**3)
    print(f"decay time at {length:.0f} nm: {tau:.2f} s")
print(f"time to one tenth amplitude: {np.log(10.0) / sigma:.1f} s")
print("NEGLECTED EFFECTS")
print(f"growth speed that stops decay: {A * q**2:.1f} nm/s")
print(f"rate lost at {growth_speed:.0f} nm/s growth: "
      f"{growth_speed / (A * q**2):.3f}")
print(f"k that halves the rate: {D * q * 1e-7:.3f} cm/s")
print(f"rate factor, D/k = {trial_r:.0f} nm: "
      f"{1.0 / (1.0 + trial_r * q):.3f}")
print(f"interface D_s: {Ds_cm:.1e} cm^2/s, nu_s: {nu_s:.1f} nm^-2")
print(f"length ell: {ell:.2f} nm")
print(f"interface/bulk rate ratio: {ell * q:.1e}")
print(f"equal-rate wavelength: {2.0 * np.pi * ell:.1f} nm")
print(f"stirring {shear:.0f} 1/s over D q^2: {shear / (D * q**2):.1e}")
print(f"solute content Omega c0: {Omega * c0:.4f}")
print(f"solvent activity factor: {activity:.4f}")
print(f"ripple slope aq: {slope:.5f}")
print(f"finite-slope loss, isotropic: {slope_coefficient * slope**2:.1e}")
print(f"slope / tan({miscut:.0f} deg miscut): {slope / miscut_slope:.3f}")
print(f"step spacing: {lattice / 2.0 / miscut_slope:.1f} nm")
print(f"depth qH: {q * depth:.0f}")
print(f"storage parameter Lq: {L * q:.1e}")
print("every check passed")
```

Running it gives:

```
TESTS (dimensionless)
stiffness, energy derivative: 0.6999
stiffness, gamma + gamma'': 0.7000
exponent, surface diffusion: 3.998
exponent, deep phase: 3.000
exponent, shallow, closed: 3.996
exponent, shallow, reservoir: 2.004
exponent, slow attachment: 2.007
storage factor at Lq = 0.2: 0.9050
storage factor, formula: 0.9050
slope loss / (aq)^2: 0.624
fast layer, rate ratio: 1.04998
fast layer, parallel law: 1.05000
EXAMPLE INPUTS (rough or trial values)
temperature: 800 K
stiffness: 0.20 J/m^2
melt diffusivity D: 3.0e-05 cm^2/s
Te atomic fraction: 0.010
melt density: 10.4 g/cm^3
PbTe lattice constant: 0.65 nm
wavelength: 10000 nm
amplitude: 5.0 nm
melt depth: 2.0e+06 nm
EXAMPLE RESULTS
volume per PbTe unit: 0.0687 nm^3
Te concentration c0: 0.3023 nm^-3
capillary length Gamma: 1.243 nm
transport length L: 0.02580 nm
coefficient D L: 7.740e+07 nm^3/s
wavenumber q: 6.2832e-04 nm^-1
decay rate: 0.01920 1/s
decay rate, eigenvalue: 0.01920 1/s
relative shift on halving mesh: 1.8e-05
decay time at 5000 nm: 6.51 s
decay time at 10000 nm: 52.09 s
decay time at 20000 nm: 416.69 s
time to one tenth amplitude: 119.9 s
NEGLECTED EFFECTS
growth speed that stops decay: 30.6 nm/s
rate lost at 10 nm/s growth: 0.327
k that halves the rate: 0.188 cm/s
rate factor, D/k = 100 nm: 0.941
interface D_s: 1.0e-05 cm^2/s, nu_s: 1.0 nm^-2
length ell: 1.10 nm
interface/bulk rate ratio: 6.9e-04
equal-rate wavelength: 6.9 nm
stirring 10 1/s over D q^2: 8.4e-03
solute content Omega c0: 0.0208
solvent activity factor: 1.0102
ripple slope aq: 0.00314
finite-slope loss, isotropic: 6.2e-06
slope / tan(3 deg miscut): 0.060
step spacing: 6.2 nm
depth qH: 1257
storage parameter Lq: 1.6e-05
every check passed
```
